**Plateau search for the Gaussian-smeared double-delta sum on a simple cubic band**

The program studies X_N(q,σ) = N⁻³ Σ_k δσ(ε_k−E) δσ(ε_{k+q}−E) for ε = −2tΣcos k_i with t = 1 eV, E = −3 eV and q = (π/2,0,0), where δσ is a normal density of width σ, N the grid size, W = 4t sin(q/2), D and D2 the cubic and square-lattice densities of states, and X0 = D2(E+2t cos(q/2))/(2πW) the limit N→∞, then σ→0. It asserts X0 and the drift coefficient C2 in X0 + C2σ² against a grid-free Bessel-function integral, and the aliasing laws with damping exp[−(Nσ/W)²] and exp[−(Nσ/2v)²] against anisotropic grid sums. It asserts the false maximum of the N = 16 sum at σ = r/√2 (r the distance of the nearest grid pair from the Fermi level), the 1/σ² spike for a Fermi level pinned to a partly filled star with members linked by q, the σ² shifts of μ and D, and the sum rule ⟨X⟩_q = (D_σ)², where D_σ is the smeared density of states. For small q it asserts X(0) = D_{σ/√2}/(2√πσ), the q² coefficient, and the free-electron law erf(vq/2σ)/(4π²q), whose value at q = k_F does not drift although D does. The output gives X0 = 0.006749 eV⁻², an upper 1 % edge σ_hi = 0.224 eV and lower edges with Nσ_lo between 5.9 and 7.4 eV, so that a window exists for N = 48 and 96 but not for N = 12, 16 or 24. With ω = 50 meV and g = 0.2 eV the half width is 0.0848 meV (20.5 GHz) and λ_q = 0.1464, against 0.0850 meV and 0.1463 from N = 96 at σ = 0.12 eV.

## Numerical verification

```python
# Double-delta nesting sum X_N(q,s) = N^-3 sum_k d_s(e_k-E) d_s(e_{k+q}-E), d_s = normal pdf of
# std s, per spin.  Band e=-2t(cos kx+cos ky+cos kz), t=1 eV, a=1, q=(q,0,0), W=4t sin(q/2),
# c=cos(q/2).  D: 3D DOS, D2: square-lattice DOS, J(Ebar,w): joint DOS in mean energy and
# difference.  Tested: X0=J(E,0); aliasing ~exp(-(N s/W)^2), exp(-(N s/2v)^2); false peak and
# 1/s^2 spike; drift X0+C2 s^2; <X>_q=D_s^2; X(0)=D_{s/sqrt2}/(2 sqrt(pi) s); free-electron erf law.
import numpy as np
from scipy.special import ellipk, j0, j1, jv, ndtr, ndtri, erf
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as sc
pi = np.pi
E, q0, om, g = -3.0, pi/2, 0.05, 0.2
gauss = lambda x, s: np.exp(-x*x/(2*s*s))/(s*np.sqrt(2*pi))
def GL(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a+(b-a)*(x+1)/2, w*(b-a)/2
def D2(x):
    x = np.asarray(x, float)
    return np.where(abs(x) < 4, ellipk(np.clip(1-x*x/16, 0, 1))/(2*pi**2), 0.0)
d1 = lambda f, x, h=1e-3: (f(x+h)-f(x-h))/(2*h)
d2 = lambda f, x, h=1e-3: (f(x+h)-2*f(x)+f(x-h))/h**2
def J(Eb, w, q):
    W = 4*np.sin(q/2); y = 2*np.cos(q/2)*np.sqrt(1-w*w/W**2)
    return (D2(Eb+y)+D2(Eb-y))/(2*pi*np.sqrt(W*W-w*w))
def r2grid(Ns, q, En=E, sh=(0, 0, 0)):
    kx, ky, kz = [2*pi*(np.arange(n)+s)/n for n, s in zip(Ns, sh)]
    p = -2*(np.cos(ky)[:, None]+np.cos(kz)[None, :])-En
    a = p-2*np.cos(kx)[:, None, None]; b = p-2*np.cos(kx+q)[:, None, None]
    return (a*a+b*b).ravel()
def Xsum(r2, s, srt=False):
    r = r2[:np.searchsorted(r2, 90*s*s)] if srt else r2
    return np.exp(-r/(2*s*s)).sum()/(2*pi*s*s*r2.size)
dt = 0.4
def tgrid(smin):
    n = int(7/smin/dt); return dt*np.arange(-n, n+1)
def bes(t, q):
    return j0(2*np.abs(t[:, None]+t[None, :]*np.exp(1j*q)))
def fourierX(q, smin):            # N=infinity value through Bessel functions
    t = tgrid(smin); M = np.cos(E*(t[:, None]+t[None, :]))*bes(t, q)*bes(t, 0.0)**2
    def f(s):
        G = np.exp(-s*s*t*t/2); return G@M@G*(dt/(2*pi))**2
    return f
def four1(kern, s):
    t = tgrid(s); return np.sum(np.cos(E*t)*kern(2*t)*np.exp(-s*s*t*t/2))*dt/(2*pi)
rich = lambda a, sa, b, sb: (sb**2*a-sa**2*b)/(sb**2-sa**2)
print(f"inputs: t=1 eV, E={E} eV, q={q0:.4f} 1/a, omega={om} eV, g={g} eV")
# ---- X0 and drift coefficient
W, c = 4*np.sin(q0/2), np.cos(q0/2); x = E+2*c
X0 = float(J(E, 0, q0)); Xinf = fourierX(q0, 0.04)
C2 = float(((D2(x)-2*c*d1(D2, x))/W**3+d2(D2, x)/(4*W))/(2*pi))
assert abs(rich(Xinf(.05), .05, Xinf(.1), .1)/X0-1) < 2e-5
C2n = rich((Xinf(.05)-X0)/.05**2, .05, (Xinf(.1)-X0)/.1**2, .1)
assert abs(C2n/C2-1) < 5e-3
print(f"W={W:.4f} eV, x=E+2tc={x:.4f} eV, E-2tc={E-2*c:.4f} eV, D2(x)={float(D2(x)):.5f} 1/eV")
print(f"D2'={float(d1(D2,x)):.5f} 1/eV^2, D2''={float(d2(D2,x)):.5f} 1/eV^3")
print(f"X0={X0:.6f} 1/eV^2; C2/X0 formula {C2/X0:.4f}, Bessel {C2n/X0:.4f} 1/eV^2")
e, w = GL(E-om/2, E+om/2, 20); ratio = np.sum(w*J(e, om, q0))/om/X0
assert abs(ratio-1) < 1e-3
print(f"finite-omega golden rule / double delta = {ratio:.5f}")
# ---- aliasing laws on anisotropic grids
s = 0.1; m = np.arange(1, 5)
for N in (28, 30, 32):
    num = Xsum(r2grid((N, 192, 192), q0), s)/Xinf(s)-1
    th = np.sum(2*np.cos(m*N*q0/2)*np.exp(-(m*N*s/W)**2))
    assert abs(num-th) < 0.03*2*np.exp(-(N*s/W)**2)
    print(f"x aliasing s=0.1 eV Nx={N}: grid {num:+.4f}, formula {th:+.4f}")
k0 = np.arccos(-x/2-1); vy = 2*np.sin(k0)
print(f"k0={k0:.4f} 1/a, v={vy:.4f} eV a")
for N in (36, 40, 44):
    num = Xsum(r2grid((128, N, 192), q0), s)/Xinf(s)-1
    env = np.sqrt(2*pi*np.sin(k0)/(m*N))*np.exp(-(m*N*s/(2*vy))**2)/(pi**2*vy*D2(x))
    th = np.sum(env*np.cos(m*N*k0-pi/4))
    assert abs(num-th) < 0.10*env[0]   # corrections to this leading-order formula are a few percent
    print(f"y aliasing s=0.1 eV Ny={N}: grid {num:+.4f}, formula {th:+.4f}")
rng = np.random.default_rng(1)
v = np.array([Xsum(r2grid((12,)*3, q0, sh=rng.random(3)), .05) for _ in range(2000)])/Xinf(.05)
se = v.std()/np.sqrt(v.size)
assert abs(v.mean()-1) < 4*se and np.median(v) < 0.8 and v.max() > 3
print(f"N=12 s=0.05 eV, 2000 shifts, X/Xs: mean {v.mean():.3f}+-{se:.3f}, median {np.median(v):.3f}, max {v.max():.2f}")
# ---- DOS, Fermi-level shift, sum rule
def D3(en):
    u, wu = GL(0, np.arccos((-4-en)/2), 60); return np.sum(wu*D2(en+2*np.cos(u)))/pi
D, Dp, Dpp = D3(E), d1(D3, E), d2(D3, E)
y, wy = GL(0, np.sqrt(E+6), 40); n0 = sum(b*2*a*D3(-6+a*a) for a, b in zip(y, wy))
ck = np.cos(2*pi*(np.arange(64)+.5)/128)
ek = (-2*(ck[:, None, None]+ck[None, :, None]+ck[None, None, :])).ravel()
res = []
for s in (.1, .15):
    mu = brentq(lambda u: ndtr((u-ek)/s).mean()-n0, E-.1, E+.1, xtol=1e-13)
    res.append(np.array([mu-E, gauss(ek-E, s).mean()-D, gauss(ek-mu, s).mean()-D])/s**2)
ex = rich(res[0], .1, res[1], .15)
assert abs(ex[0]/(-Dp/(2*D))-1) < 0.01 and abs(ex[1]/(Dpp/2)-1) < 0.02
assert abs(ex[2]-(Dpp-Dp**2/D)/2) < 0.02*abs(Dpp/2)
print(f"D={D:.5f} 1/eV, D'={Dp:.5f} 1/eV^2, D''={Dpp:.5f} 1/eV^3, filling {n0:.5f} per spin")
print(f"dmu/s^2: formula {-Dp/(2*D):.4f}, grid {ex[0]:.4f} 1/eV")
print(f"dD/(D s^2) fixed E: formula {Dpp/2/D:.4f}, grid {ex[1]/D:.4f} 1/eV^2")
print(f"dD/(D s^2) fixed filling: formula {(Dpp-Dp**2/D)/2/D:.4f}, grid {ex[2]/D:.4f} 1/eV^2")
s = .5; t = tgrid(s); G = np.exp(-s*s*t*t/2)
P = np.cos(E*(t[:, None]+t[None, :]))*np.outer(G, G)*(dt/(2*pi))**2
B = [bes(t, 2*pi*(j+.5)/20) for j in range(10)]
avg = np.mean([np.sum(P*a*b*f) for a in B for b in B for f in B]); Ds = gauss(ek-E, s).mean()
assert abs(avg/Ds**2-1) < 1e-6
print(f"s=0.5 eV: <X>_q={avg:.7f}, D_s^2={Ds**2:.7f} 1/eV^2, D_s/D={Ds/D:.4f}")
# ---- sigma -> 0 on a fixed grid
sp = 1/(20**3*D); val = Xsum(r2grid((20,)*3, q0), 20*sp)/X0
assert val < 1e-6
print(f"N=20: mean spacing {sp:.5f} eV, step W*2pi/N {W*2*pi/20:.3f} eV, X/X0 at s=20 spacings {val:.1e}")
R = {N: np.sort(r2grid((N,)*3, q0)) for N in (12, 16, 24, 48, 96)}
r1 = np.sqrt(R[16][0]); n1 = int(np.sum(R[16] < r1*r1+1e-9))
pk = minimize_scalar(lambda s: -Xsum(R[16], s), bounds=(.03, .09), method='bounded', options={'xatol': 1e-8})
hp = n1/(pi*np.e*r1*r1*16**3)
assert abs(pk.x/(r1/np.sqrt(2))-1) < 0.01 and abs(-pk.fun/hp-1) < 5e-3 and hp > 1.5*X0
print(f"N=16: r={r1:.4f} eV, n={n1}; false peak s={pk.x:.4f} eV (r/sqrt2={r1/2**.5:.4f}), X/X0={-pk.fun/X0:.3f} (formula {hp/X0:.3f})")
c16 = np.cos(2*pi*np.arange(16)/16)
e16 = (-2*(c16[:, None, None]+c16[None, :, None]+c16[None, None, :])).ravel()
es = -2*(np.cos(pi/4)+2*np.cos(3*pi/8)); deg = int(np.sum(abs(e16-es) < 1e-9))
ne = np.sum(e16 < es-1e-9)+deg/4; z = ndtri(.25)
npair = int(np.sum(r2grid((16,)*3, q0, es) < 1e-12))
print(f"pinned star: e*={es:.4f} eV, degeneracy {deg}, f=0.25, z={z:.4f}, linked pairs {npair}")
for s in (.002, .001):
    mu = brentq(lambda u: ndtr((u-e16)/s).sum()-ne, es-.05, es+.05, xtol=1e-14)
    xs = Xsum(r2grid((16,)*3, q0, mu), s)
    assert npair > 0 and abs(xs/(npair*np.exp(-z*z)/(2*pi*s*s*16**3))-1) < 1e-6
    print(f"  s={s} eV: (mu-e*)/s={(mu-es)/s:.4f}, X={xs:.3f} 1/eV^2, X/X0={xs/X0:.0f}")
# ---- plateau search
print("X/X0:  s(eV)  N=12   16     24     48     96     inf")
for s in (.04, .06, .08, .1, .15, .2, .3, .4, .6):
    print(f"      {s:5.2f} "+" ".join(f"{Xsum(R[N], s, True)/X0:6.3f}" for N in R)+f" {Xinf(s)/X0:6.3f}")
shi = brentq(lambda s: Xinf(s)/X0-1.01, .1, .5); scan = np.arange(.04, .801, .005); slo = {}
for N in R:
    err = np.array([abs(Xsum(R[N], s, True)/Xinf(s)-1) for s in scan])
    slo[N] = scan[np.nonzero(err > .01)[0][-1]+1]
assert slo[12] > shi and slo[96] < shi and 2 < slo[24]/slo[96] < 8
assert abs(Xsum(R[96], .2, True)/Xinf(.2)-1) < 1e-6
print(f"1% window: s_hi={shi:.3f} eV (C2 part {C2/X0*shi**2:.4f} of 0.01)")
print("s_lo (eV): "+", ".join(f"N={N} {slo[N]:.3f}" for N in R))
print("N*s_lo (eV): "+", ".join(f"{N*slo[N]:.2f}" for N in R))
# ---- small q
s = .15
assert abs((gauss(ek-E, s)**2).mean()*2*np.sqrt(pi)*s/four1(lambda a: j0(a)**3, s/2**.5)-1) < 1e-5
s, qs = .2, .01
V = four1(lambda a: 2*(j0(a)+jv(2, a))*j0(a)**2, s/2**.5); Dh = four1(lambda a: j0(a)**3, s/2**.5)
sub = four1(lambda a: a*j1(a)*j0(a)**2, s/2**.5)/8
cn = (Xsum(r2grid((96,)*3, qs), s)/Xsum(r2grid((96,)*3, 0.), s)-1)/qs**2
assert abs(cn/((-V/(4*s*s)+sub)/Dh)-1) < 5e-3
vr = np.sqrt(V/Dh)
print(f"s=0.2 eV: rms vx={vr:.4f} eV a; q^2 coeff grid {cn:.3f}, lead {-V/(4*s*s*Dh):.3f}, sub {sub/Dh:+.3f} a^2")
print(f"saturation D/(2 sqrt(pi) s): s=0.1 eV {D/(.2*pi**.5):.4f}, s=0.05 eV {D/(.1*pi**.5):.4f} 1/eV^2; s/vx at 0.1 eV {.1/vr:.4f} 1/a")
for q in (.005, .02, .08, .3, .8):
    f = fourierX(q, .05); a, b, u = f(.1), f(.05), float(J(E, 0, q))
    if q == .005: assert abs(b/a-2) < .03 and abs(a*.2*pi**.5/D-1) < .01
    if q == .8: assert abs(a/u-1) < .01 and abs(b/a-1) < .01
    print(f"q={q} 1/a: X(s=0.1)={a:.4f}, X(s=0.05)={b:.4f}, X0={u:.4f} 1/eV^2")
print("Gamma share X(0)/(64 D^2), 4^3 q grid: "+", ".join(f"s={s} eV {four1(lambda a: j0(a)**3, s/2**.5)/(2*pi**.5*s*64*D*D):.3f}" for s in (.2, .1, .05)))
qc = 2*np.arcsin(om/4); kk = np.linspace(-pi, pi, 200001)
assert abs(np.max(2*np.cos(kk)-2*np.cos(kk+qc))/om-1) < 1e-6
print(f"intraband threshold W=omega at q={qc:.4f} 1/a")
# ---- free electrons, hbar=m=kF=1, EF=1/2
mu_, wm = GL(-1, 1, 400)
def Xfree(q, s):
    en, we = GL(.5-8*s, .5+8*s, 200); k = np.sqrt(2*en)
    inner = gauss(en[:, None]+k[:, None]*q*mu_+q*q/2-.5, s)@wm
    return np.sum(we*k*gauss(en-.5, s)*inner)/(4*pi**2)
for q in (.002, .02, .1, 1.):
    a, b = Xfree(q, .01), erf(q/.02)/(4*pi**2*q)
    assert abs(a/b-1) < 1e-3
    print(f"free electrons s=0.01, q={q} kF: quadrature {a:.5f}, erf law {b:.5f} (reduced units)")
en, we = GL(.02, .98, 200); dD = np.sum(we*np.sqrt(2*en)*gauss(en-.5, .06))-1
dX = Xfree(1., .06)*4*pi**2-1
assert abs(dX) < 1e-8 and abs(dD/(-.06**2/2)-1) < .03
print(f"free electrons s=0.06, q=kF: relative drift of D {dD:.5f}, of X {abs(dX):.0e}")
# ---- main results
Xp = Xsum(R[96], .12, True); Dpl = gauss(ek-E, .12).mean()
assert abs(Xp/X0-1) < .01
gam = 2*pi*om*g*g*X0
print(f"gamma exact {gam*1e3:.4f} meV = {gam*sc.e/sc.h/1e9:.2f} GHz; N=96 s=0.12 eV {2*pi*om*g*g*Xp*1e3:.4f} meV")
print(f"lambda_q exact {2*g*g*X0/(D*om):.4f}; N=96 s=0.12 eV {2*g*g*Xp/(Dpl*om):.4f}; q average {2*g*g*D/om:.4f}")
print("finished without a failed check")
```

Printed output:

```
inputs: t=1 eV, E=-3.0 eV, q=1.5708 1/a, omega=0.05 eV, g=0.2 eV
W=2.8284 eV, x=E+2tc=-1.5858 eV, E-2tc=-4.4142 eV, D2(x)=0.11994 1/eV
D2'=0.02943 1/eV^2, D2''=0.02053 1/eV^3
X0=0.006749 1/eV^2; C2/X0 formula 0.1244, Bessel 0.1244 1/eV^2
finite-omega golden rule / double delta = 1.00012
x aliasing s=0.1 eV Nx=28: grid -0.7090, formula -0.7112
x aliasing s=0.1 eV Nx=30: grid -0.0226, formula -0.0222
x aliasing s=0.1 eV Nx=32: grid +0.5669, formula +0.5680
k0=1.7794 1/a, v=1.9566 eV a
y aliasing s=0.1 eV Ny=36: grid +0.0701, formula +0.0687
y aliasing s=0.1 eV Ny=40: grid +0.0176, formula +0.0155
y aliasing s=0.1 eV Ny=44: grid -0.0215, formula -0.0232
N=12 s=0.05 eV, 2000 shifts, X/Xs: mean 0.938+-0.055, median 0.000, max 18.33
D=0.07378 1/eV, D'=0.03194 1/eV^2, D''=0.01971 1/eV^3, filling 0.11700 per spin
dmu/s^2: formula -0.2164, grid -0.2164 1/eV
dD/(D s^2) fixed E: formula 0.1336, grid 0.1335 1/eV^2
dD/(D s^2) fixed filling: formula 0.0399, grid 0.0398 1/eV^2
s=0.5 eV: <X>_q=0.0059264, D_s^2=0.0059264 1/eV^2, D_s/D=1.0435
N=20: mean spacing 0.00169 eV, step W*2pi/N 0.889 eV, X/X0 at s=20 spacings 1.0e-17
N=16: r=0.0779 eV, n=4; false peak s=0.0551 eV (r/sqrt2=0.0551), X/X0=2.796 (formula 2.795)
pinned star: e*=-2.9449 eV, degeneracy 24, f=0.25, z=-0.6745, linked pairs 4
  s=0.002 eV: (mu-e*)/s=-0.6745, X=24.654 1/eV^2, X/X0=3653
  s=0.001 eV: (mu-e*)/s=-0.6745, X=98.615 1/eV^2, X/X0=14612
X/X0:  s(eV)  N=12   16     24     48     96     inf
       0.04  0.000  2.165  0.473  2.291  1.333  1.000
       0.06  0.000  2.760  1.153  1.353  1.037  1.000
       0.08  0.000  2.314  1.351  1.092  1.004  1.001
       0.10  0.000  1.948  1.396  1.000  1.002  1.001
       0.15  0.016  1.550  1.257  0.992  1.003  1.003
       0.20  0.158  1.333  1.076  1.006  1.006  1.006
       0.30  0.644  1.095  1.029  1.033  1.033  1.033
       0.40  0.951  1.091  1.083  1.084  1.084  1.084
       0.60  1.214  1.222  1.221  1.221  1.221  1.221
1% window: s_hi=0.224 eV (C2 part 0.0062 of 0.01)
s_lo (eV): N=12 0.580, N=16 0.380, N=24 0.245, N=48 0.155, N=96 0.075
N*s_lo (eV): 6.96, 6.08, 5.88, 7.44, 7.20
s=0.2 eV: rms vx=1.4693 eV a; q^2 coeff grid -13.492, lead -13.493, sub -0.013 a^2
saturation D/(2 sqrt(pi) s): s=0.1 eV 0.2081, s=0.05 eV 0.4162 1/eV^2; s/vx at 0.1 eV 0.0681 1/a
q=0.005 1/a: X(s=0.1)=0.2080, X(s=0.05)=0.4141, X0=2.2586 1/eV^2
q=0.02 1/a: X(s=0.1)=0.2038, X(s=0.05)=0.3824, X0=0.5646 1/eV^2
q=0.08 1/a: X(s=0.1)=0.1514, X(s=0.05)=0.1577, X0=0.1411 1/eV^2
q=0.3 1/a: X(s=0.1)=0.0380, X(s=0.05)=0.0376, X0=0.0375 1/eV^2
q=0.8 1/a: X(s=0.1)=0.0138, X(s=0.05)=0.0138, X0=0.0138 1/eV^2
Gamma share X(0)/(64 D^2), 4^3 q grid: s=0.2 eV 0.300, s=0.1 eV 0.598, s=0.05 eV 1.195
intraband threshold W=omega at q=0.0250 1/a
free electrons s=0.01, q=0.002 kF: quadrature 1.42432, erf law 1.42436 (reduced units)
free electrons s=0.01, q=0.02 kF: quadrature 1.06723, erf law 1.06729 (reduced units)
free electrons s=0.01, q=0.1 kF: quadrature 0.25330, erf law 0.25330 (reduced units)
free electrons s=0.01, q=1.0 kF: quadrature 0.02533, erf law 0.02533 (reduced units)
free electrons s=0.06, q=kF: relative drift of D -0.00183, of X 3e-14
gamma exact 0.0848 meV = 20.51 GHz; N=96 s=0.12 eV 0.0850 meV
lambda_q exact 0.1464; N=96 s=0.12 eV 0.1463; q average 0.1180
finished without a failed check
```
